# Choosing the Stress Step for a Noisy Piezoresistance Calculation: test program

```python
"""
Result under test: for D(h) = [rho(h)-rho(-h)]/(2 h rho(0)) with independent
relative resistivity noise s, to leading order the mean square error = T^2 h^4 + s^2/(2 h^2), so the
best stress step is h = (s/(2|T|))^(1/3), where T = R'''(0)/6, R = rho/rho(0).
Example: (001) silicon inversion layer, equal biaxial in-plane stress (GPa,
tension positive). Class "z": two valleys with heavy mass along the normal;
class "p": four in-plane valleys. split = energy of p minus energy of z (meV).
Rates are in 1/ps, mobility in cm2/Vs, piezoresistance in 1/GPa.
All material parameters are rough typical values.
"""
import numpy as np
from scipy.constants import e, hbar, k, m_e, epsilon_0
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy

ML, MT = 0.916, 0.19                 # longitudinal, transverse mass / m_e
MD = np.sqrt(ML * MT)                # density-of-states mass of p valleys
INV_MP = 0.5 * (1 / ML + 1 / MT)     # mean inverse conductivity mass of p
FIELD = 0.65e8                       # V/m
TEMP = 300.0
XI_U = 9.0                           # shear deformation potential, eV
C11, C12 = 166.0, 64.0               # elastic constants, GPa
DENSITY, SOUND = 2329.0, 9000.0      # kg/m3, m/s
D_AC = 12.0 * e                      # J
D_F, D_G = 3e10 * e, 11e10 * e       # J/m
HW_F, HW_G = 59.0, 62.0              # phonon energies, meV
MEV = 1e-3 * e
SAMPLES, REPEATS = 32000, 400

# ---------- subbands, overlaps and strain shift ----------
zeros = ai_zeros(2)[0]
z = np.linspace(0, 15e-9, 3001)
dz = z[1] - z[0]


def well_length(mass):
    return (hbar**2 / (2 * mass * m_e * e * FIELD)) ** (1 / 3)


def level(mass, index):
    return -zeros[index] * e * FIELD * well_length(mass) / MEV


def envelope(mass):
    wave = airy(z / well_length(mass) + zeros[0])[0]
    return wave / np.sqrt(np.sum(wave**2) * dz)


wave_z, wave_p = envelope(ML), envelope(MT)
OV_ZZ = np.sum(wave_z**4) * dz
OV_PP = np.sum(wave_p**4) * dz
OV_ZP = np.sum(wave_z**2 * wave_p**2) * dz
E_Z, E_P, E_Z2 = level(ML, 0), level(MT, 0), level(ML, 1)
SPLIT0 = E_P - E_Z
SLOPE = XI_U * 1e3 / (C11 - C12)     # meV/GPa


def bose(energy, temp):
    return 1 / np.expm1(energy * MEV / (k * temp))


def processes(kind, split, temp=TEMP, extra=0.0):
    """List of (kinetic-energy threshold in meV, rate in 1/ps)."""
    def optical(coupling, energy, valleys, mass, overlap):
        omega = energy * MEV / hbar
        return (1e-12 * valleys * mass * m_e * coupling**2 * overlap
                / (2 * DENSITY * omega * hbar**2))
    mass, own = (MT, OV_ZZ) if kind == "z" else (MD, OV_PP)
    acoustic = (1e-12 * mass * m_e * D_AC**2 * k * temp * own
                / (hbar**3 * DENSITY * SOUND**2))
    nf, ng = bose(HW_F, temp), bose(HW_G, temp)
    g = optical(D_G, HW_G, 1, mass, own)
    out = [(-1e9, acoustic + extra), (-HW_G, g * ng), (HW_G, g * (ng + 1))]
    if kind == "z":
        f = optical(D_F, HW_F, 4, MD, OV_ZP)
        out += [(split - HW_F, f * nf), (split + HW_F, f * (nf + 1))]
    else:
        f = optical(D_F, HW_F, 2, MD, OV_PP)
        out += [(-HW_F, f * nf), (HW_F, f * (nf + 1))]
        f = optical(D_F, HW_F, 2, MT, OV_ZP)
        out += [(-split - HW_F, f * nf), (-split + HW_F, f * (nf + 1))]
    return out


def tau_direct(kind, energy, split):
    """Relaxation time in ps at each kinetic energy (meV)."""
    total = np.zeros_like(energy)
    for threshold, rate in processes(kind, split):
        total += rate * (energy > threshold)
    return 1 / total


def exact_tail(x):
    """Integral of t exp(-t) from x to infinity."""
    return (1 + x) * np.exp(-x)


def sampled_tail(x_samples):
    return lambda x: np.count_nonzero(x_samples > x) / x_samples.size


def mean_tau(kind, split, tail=exact_tail, temp=TEMP, extra=0.0):
    kt = k * temp / MEV
    steps = sorted(processes(kind, split, temp, extra))
    total = sum(rate for threshold, rate in steps if threshold <= 0)
    tau = mean = 1 / total
    for threshold, rate in steps:
        if threshold > 0:
            total += rate
            mean += (1 / total - tau) * tail(threshold / kt)
            tau = 1 / total
    return mean


def p_fraction(split, temp=TEMP):
    ratio = 2 * MD / MT * np.exp(-split * MEV / (k * temp))
    return ratio / (1 + ratio)


UNIT = 1e4 * e * 1e-12 / m_e         # ps/m_e to cm2/Vs


def mobility(stress, tail=exact_tail, temp=TEMP, extra=0.0):
    split = SPLIT0 + SLOPE * stress
    p = p_fraction(split, temp)
    return UNIT * ((1 - p) * mean_tau("z", split, tail, temp, extra) / MT
                   + p * mean_tau("p", split, tail, temp, extra) * INV_MP)


def difference(h, **options):
    return (mobility(0, **options) / (2 * h)
            * (1 / mobility(h, **options) - 1 / mobility(-h, **options)))


# ---------- tests of the physical model ----------
stiffness = np.full((3, 3), C12) + np.eye(3) * (C11 - C12)
strain = np.linalg.solve(stiffness, [1.0, 1.0, 0.0])
assert abs(XI_U * 1e3 * (strain[0] - strain[2]) / SLOPE - 1) < 1e-12

for mass, expected in ((ML, [E_Z, E_Z2]), (MT, [E_P])):
    hop = hbar**2 / (2 * mass * m_e * dz**2) / MEV
    inner = z[1:-1]
    found = eigh_tridiagonal(
        2 * hop + e * FIELD * inner / MEV, -hop * np.ones(inner.size - 1),
        eigvals_only=True, select="i", select_range=(0, len(expected) - 1))
    assert np.allclose(found, expected, rtol=1e-3)

# Golden rule: count final states and integrate over normal phonon momentum.
q = np.linspace(-25e9, 25e9, 1001)
transfer = np.exp(1j * np.outer(q, z)) @ (wave_z * wave_p) * dz
overlap_q = np.sum(np.abs(transfer) ** 2) * (q[1] - q[0]) / (2 * np.pi)
shell = 100 * MEV
kmax = 1.05 * np.sqrt(2 * ML * m_e * shell) / hbar
grid = (np.arange(1500) + 0.5) / 1500 * 2 * kmax - kmax
energy = hbar**2 / (2 * m_e) * (grid[:, None]**2 / ML + grid[None, :]**2 / MT)
states = (np.count_nonzero(energy < shell) * (grid[1] - grid[0])**2
          / (4 * np.pi**2 * shell))
golden = (1e-12 * 4 * np.pi * D_F**2 * bose(HW_F, TEMP) * states * overlap_q
          / (DENSITY * HW_F * MEV / hbar))
f_absorption = processes("z", SPLIT0)[3][1]
assert abs(golden / f_absorption - 1) < 5e-3

# Mobility from its k-space definition at a nonzero stress.
test_stress = 0.1
test_split = SPLIT0 + SLOPE * test_stress
kt = k * TEMP
numerator = denominator = 0.0
for mx, my, kind, offset in ((MT, MT, "z", 0.0), (ML, MT, "p", test_split),
                             (MT, ML, "p", test_split)):
    unit = (np.arange(1000) + 0.5) / 500 - 1
    kx = unit * np.sqrt(40 * mx * m_e * kt) / hbar
    ky = unit * np.sqrt(40 * my * m_e * kt) / hbar
    energy = hbar**2 / (2 * m_e) * (kx[:, None]**2 / mx + ky[None, :]**2 / my)
    weight = np.exp(-(energy + offset * MEV) / kt)
    weight *= (kx[1] - kx[0]) * (ky[1] - ky[0])
    velocity = hbar * kx[:, None] / (mx * m_e)
    tau = 1e-12 * tau_direct(kind, energy / MEV, test_split)
    numerator += np.sum(velocity**2 * tau * weight)
    denominator += np.sum(weight)
k_space_mobility = 1e4 * e / kt * numerator / denominator
assert abs(k_space_mobility / mobility(test_stress) - 1) < 1e-3

# ---------- analytic coefficient and truncation ----------
KT = kt / MEV
p0 = p_fraction(SPLIT0)
tau_z, tau_p = mean_tau("z", SPLIT0), mean_tau("p", SPLIT0)
mu_z, mu_p = UNIT * tau_z / MT, UNIT * tau_p * INV_MP
mu0 = mobility(0)
tau_slope = 0.0
for edge in (SPLIT0 - HW_F, SPLIT0 + HW_F):
    below = tau_direct("z", np.array([edge - 1e-6]), SPLIT0)[0]
    above = tau_direct("z", np.array([edge + 1e-6]), SPLIT0)[0]
    tau_slope += edge / KT * np.exp(-edge / KT) * (below - above) / KT
pi_repop = -SLOPE * p0 * (1 - p0) * (mu_z - mu_p) / (KT * mu0)
pi_scatter = -SLOPE * (1 - p0) * UNIT * tau_slope / (MT * mu0)
pi_exact = pi_repop + pi_scatter
assert abs(difference(1e-4) / pi_exact - 1) < 1e-5

T_true = (difference(0.02) - difference(0.01)) / (3 * 0.01**2)
assert abs((difference(0.03) - pi_exact) / (T_true * 0.03**2) - 1) < 0.03

# ---------- choose the step from one zero-stress sample ----------
rng = np.random.default_rng(20)
x = rng.standard_gamma(2.0, SAMPLES)
sample_z = UNIT * tau_direct("z", x * KT, SPLIT0) / MT
sample_p = UNIT * tau_direct("p", x * KT, SPLIT0) * INV_MP
sample_mu = (1 - p0) * sample_z + p0 * sample_p
noise = sample_mu.std(ddof=1) / sample_mu.mean() / np.sqrt(SAMPLES)
contrast = 1 - sample_p.mean() / sample_z.mean()

pq = p0 * (1 - p0)
p_derivatives = np.array([-pq, pq * (1 - 2 * p0),
                          -pq * (1 - 6 * p0 + 6 * p0**2)])
s1, s2, s3 = -contrast * p_derivatives / (1 - contrast * p0)
third = -s3 + 6 * s1 * s2 - 6 * s1**3
T_frozen = third / 6 * (SLOPE / KT) ** 3


def frozen_resistivity(u):
    return ((1 - contrast * p0)
            / (1 - contrast * p_fraction(SPLIT0 + KT * u)))


d = 0.02
third_numeric = (frozen_resistivity(2 * d) - 2 * frozen_resistivity(d)
                 + 2 * frozen_resistivity(-d)
                 - frozen_resistivity(-2 * d)) / (2 * d**3)
assert abs(third_numeric / third - 1) < 5e-3

cap = min(SPLIT0 - HW_F, HW_F + HW_G - SPLIT0) / SLOPE
h_chosen = min(cap, (noise / (2 * abs(T_frozen))) ** (1 / 3))
h_best = (noise / (2 * abs(T_true))) ** (1 / 3)


def rms_law(h):
    return np.sqrt(T_true**2 * h**4 + noise**2 / (2 * h**2))


def worst_bound(h):
    return abs(T_true) * h**2 + noise / h


for objective in (rms_law, worst_bound):
    found = minimize_scalar(objective, bounds=(h_best / 5, h_best * 5),
                            method="bounded", options={"xatol": 1e-8})
    assert abs(found.x / h_best - 1) < 1e-4
scale = h_chosen / h_best
loss = np.sqrt((scale**4 + 2 / scale**2) / 3)
assert abs(rms_law(h_chosen) / rms_law(h_best) / loss - 1) < 1e-10
assert loss < 1.25
trunc_ratio = (difference(h_chosen) - pi_exact) / (T_true * h_chosen**2)
assert abs(trunc_ratio - 1) < 0.15

# A crossing of two thresholds breaks the smoothness assumed by the law.


def slope_jump(stress, d=1e-3):
    left, mid, right = (mu0 / mobility(stress + shift) for shift in (-d, 0, d))
    return (right - 2 * mid + left) / d


crossing = (HW_F + HW_G - SPLIT0) / SLOPE
jump = slope_jump(crossing)
assert abs(jump) > 5 * abs(slope_jump(crossing - 0.05))

# ---------- repeated Monte Carlo calculations ----------
table = []
for factor in (0.5, 1.0, 2.0):
    h = factor * h_chosen
    assert h < cap
    independent, common = [], []
    for _ in range(REPEATS):
        plus = sampled_tail(rng.standard_gamma(2.0, SAMPLES))
        minus = sampled_tail(rng.standard_gamma(2.0, SAMPLES))
        zero = sampled_tail(rng.standard_gamma(2.0, SAMPLES))
        rho_plus = 1 / mobility(h, plus)
        independent.append(mobility(0, zero) / (2 * h)
                           * (rho_plus - 1 / mobility(-h, minus)))
        common.append(mobility(0, plus) / (2 * h)
                      * (rho_plus - 1 / mobility(-h, plus)))
    independent = np.array(independent)
    spread = independent.std(ddof=1)
    rms = np.sqrt(np.mean((independent - pi_exact) ** 2))
    bias = difference(h) - pi_exact
    predicted = np.sqrt(bias**2 + noise**2 / (2 * h**2))
    assert abs(spread * np.sqrt(2) * h / noise - 1) < 0.15
    assert abs(independent.mean() - difference(h)) < 5 * spread / REPEATS**0.5
    assert abs(rms / predicted - 1) < 0.15
    common_spread = np.std(common, ddof=1)
    assert common_spread < 0.5 * spread
    table.append((h, bias, spread, rms, rms_law(h), common_spread))
assert table[1][3] < min(table[0][3], table[2][3])

# ---------- sizes of neglected effects ----------


def repopulation(ratio):
    p = ratio / (1 + ratio)
    c = 1 - mu_p / mu_z
    return -c * p * (1 - p) / (1 - c * p) * SLOPE / KT


ratio0 = p0 / (1 - p0)
second = np.exp(-(E_Z2 - E_Z) / KT)
subband_change = repopulation(ratio0 / (1 + second)) / pi_repop - 1
SHEET = 5e15                         # electrons per m2
dos_z = 2 * MT * m_e * kt / (np.pi * hbar**2)
dos_p = 4 * MD * m_e * kt / (np.pi * hbar**2)


def fermi_resistivity(stress):
    split = (SPLIT0 + SLOPE * stress) / KT
    def total(eta):
        return (dos_z * np.logaddexp(0, eta)
                + dos_p * np.logaddexp(0, eta - split) - SHEET)
    eta = brentq(total, -30, 10, xtol=1e-13)
    p = dos_p * np.logaddexp(0, eta - split) / SHEET
    return 1 / ((1 - p) * mu_z + p * mu_p)


pi_fermi = ((fermi_resistivity(0.001) - fermi_resistivity(-0.001))
            / (0.002 * fermi_resistivity(0)))
rough_rate = processes("z", SPLIT0)[0][1]
pi_rough = difference(1e-3, extra=rough_rate)
pi_hot = difference(1e-3, temp=400.0)
tunnel_exponent = (4 * np.sqrt(2 * 0.2 * m_e) * (1.12 * e)**1.5
                   / (3 * e * hbar * FIELD))
sheet_charge = 11.7 * epsilon_0 * FIELD / e * 1e-4

print(f"field {FIELD*1e-8:.2f} MV/cm, temperature {TEMP:.0f} K, kT {KT:.3f} meV")
print(f"masses ml {ML}, mt {MT} m_e; Xi_u {XI_U} eV")
print(f"C11 {C11:.0f}, C12 {C12:.0f} GPa; density {DENSITY:.0f} kg/m3")
print(f"sound speed {SOUND:.0f} m/s; acoustic potential {D_AC/e:.0f} eV")
print(f"f phonon {HW_F:.0f} meV, coupling {D_F/e/100:.1e} eV/cm")
print(f"g phonon {HW_G:.0f} meV, coupling {D_G/e/100:.1e} eV/cm")
print(f"levels: Delta2 {E_Z:.2f}, Delta4 {E_P:.2f} meV")
print(f"zero-stress splitting {SPLIT0:.2f} meV, slope {SLOPE:.2f} meV/GPa")
print(f"overlaps zz, pp, zp: {OV_ZZ*1e-9:.4f}, {OV_PP*1e-9:.4f}, "
      f"{OV_ZP*1e-9:.4f} 1/nm")
print(f"Delta2 acoustic rate {rough_rate:.3f} 1/ps")
print(f"Delta2 f-absorption: formula {f_absorption:.4f}, sum {golden:.4f} 1/ps")
print(f"mean times Delta2, Delta4: {tau_z:.5f}, {tau_p:.5f} ps")
print(f"mobilities Delta2, Delta4: {mu_z:.1f}, {mu_p:.1f} cm2/Vs")
print(f"Delta4 population {p0:.5f}; total mobility {mu0:.1f} cm2/Vs")
print(f"mobility at 0.1 GPa: formula {mobility(0.1):.2f}, "
      f"k-space {k_space_mobility:.2f} cm2/Vs")
print(f"pi from repopulation {pi_repop:.5f} 1/GPa")
print(f"pi from moving thresholds {pi_scatter:.5f} 1/GPa")
print(f"reference pi {pi_exact:.5f} 1/GPa = {pi_exact*100:.2f} e-11/Pa")
print(f"samples per resistivity {SAMPLES}, repeats {REPEATS}")
print(f"relative noise s {noise:.6f}")
print(f"sampled contrast c {contrast:.5f}")
print(f"T: frozen {T_frozen:.5f}, full model {T_true:.5f} 1/GPa^3")
print(f"step: chosen {h_chosen*1000:.1f}, full-T optimum {h_best*1000:.1f} MPa")
print(f"step cap {cap*1000:.1f} MPa; predicted rms loss factor {loss:.4f}")
print(f"actual truncation / T h^2 at chosen step {trunc_ratio:.4f}")
print(f"threshold crossing {crossing*1000:.1f} MPa, slope jump {jump:.5f} 1/GPa")
print("errors below in 1/GPa; common = same energies at all stresses")
for h, bias, spread, rms, law, common_spread in table:
    print(f"h {h*1000:.1f} MPa: truncation {bias:.5f}, spread {spread:.5f}")
    print(f"  rms {rms:.5f}, law {law:.5f}, common spread {common_spread:.5f}")
print(f"rms error / |pi| at chosen step {100*table[1][3]/abs(pi_exact):.2f} %")
print(f"second Delta2 subband: {E_Z2-E_Z:.2f} meV above first")
print(f"  its weight {second:.4f}, repopulation pi change "
      f"{100*subband_change:.2f} %")
print(f"degeneracy at {SHEET*1e-4:.1e} cm^-2: repopulation pi change "
      f"{100*(pi_fermi/pi_repop-1):.2f} %")
print(f"extra elastic rate {rough_rate:.3f} 1/ps: mobility "
      f"{mobility(0, extra=rough_rate):.1f} cm2/Vs")
print(f"  pi {pi_rough:.5f} 1/GPa, change {100*(pi_rough/pi_exact-1):.2f} %")
print(f"at 400 K: mobility {mobility(0, temp=400.0):.1f} cm2/Vs, "
      f"pi {pi_hot:.5f} 1/GPa")
print(f"nonparabolicity 0.5/eV times levels: {0.05*E_Z:.2f}, {0.05*E_P:.2f} %")
print(f"in-plane strain {strain[0]:.5f} per GPa, "
      f"{100*strain[0]/abs(pi_exact):.2f} % of |pi|")
print(f"charge supporting the field {sheet_charge:.2e} cm^-2")
print(f"interband tunnelling exponent for a triangular barrier {tunnel_exponent:.1f} (gap 1.12 eV, 0.2 m_e)")
print("all tests passed")
```

Running it gives:

```
field 0.65 MV/cm, temperature 300 K, kT 25.852 meV
masses ml 0.916, mt 0.19 m_e; Xi_u 9.0 eV
C11 166, C12 64 GPa; density 2329 kg/m3
sound speed 9000 m/s; acoustic potential 12 eV
f phonon 59 meV, coupling 3.0e+08 eV/cm
g phonon 62 meV, coupling 1.1e+09 eV/cm
levels: Delta2 130.96, Delta4 221.24 meV
zero-stress splitting 90.28 meV, slope 88.24 meV/GPa
overlaps zz, pp, zp: 0.4844, 0.2867, 0.2787 1/nm
Delta2 acoustic rate 5.802 1/ps
Delta2 f-absorption: formula 0.2396, sum 0.2396 1/ps
mean times Delta2, Delta4: 0.13163, 0.09427 ps
mobilities Delta2, Delta4: 1218.5, 526.9 cm2/Vs
Delta4 population 0.11791; total mobility 1137.0 cm2/Vs
mobility at 0.1 GPa: formula 1164.82, k-space 1164.77 cm2/Vs
pi from repopulation -0.21595 1/GPa
pi from moving thresholds -0.05648 1/GPa
reference pi -0.27243 1/GPa = -27.24 e-11/Pa
samples per resistivity 32000, repeats 400
relative noise s 0.001483
sampled contrast c 0.56764
T: frozen -0.28934, full model -0.23504 1/GPa^3
step: chosen 136.9, full-T optimum 146.7 MPa
step cap 348.2 MPa; predicted rms loss factor 1.0092
actual truncation / T h^2 at chosen step 0.9826
threshold crossing 348.2 MPa, slope jump 0.02170 1/GPa
errors below in 1/GPa; common = same energies at all stresses
h 68.4 MPa: truncation -0.00110, spread 0.01472
  rms 0.01479, law 0.01537, common spread 0.00067
h 136.9 MPa: truncation -0.00433, spread 0.00807
  rms 0.00927, law 0.00884, common spread 0.00043
h 273.7 MPa: truncation -0.01631, spread 0.00402
  rms 0.01668, law 0.01802, common spread 0.00020
rms error / |pi| at chosen step 3.40 %
second Delta2 subband: 98.01 meV above first
  its weight 0.0226, repopulation pi change -1.83 %
degeneracy at 5.0e+11 cm^-2: repopulation pi change 3.54 %
extra elastic rate 5.802 1/ps: mobility 637.0 cm2/Vs
  pi -0.22129 1/GPa, change -18.77 %
at 400 K: mobility 705.9 cm2/Vs, pi -0.37098 1/GPa
nonparabolicity 0.5/eV times levels: 6.55, 11.06 %
in-plane strain 0.00554 per GPa, 2.03 % of |pi|
charge supporting the field 4.20e+12 cm^-2
interband tunnelling exponent for a triangular barrier 55.7 (gap 1.12 eV, 0.2 m_e)
all tests passed
```
